# The Handy-Schaefer Interchange for TDDFT Excitation-Energy Gradients: test program

```python
"""
Result under test: for a singlet TDDFT excitation energy Omega,
    dOmega/dxi = Omega^(xi) + Z.Q^xi ,   (A+B) Z = -R ,
so one solve serves all nuclear coordinates xi.
P = X+Y, M = X-Y      excitation amplitudes, normalized to P.M = 1
G(P, M, orbitals)     functional whose stationary value is Omega
Omega^(xi)            derivative of G in a transported orthonormal frame
Q^xi                  derivative of the occupied-virtual Fock block there
R                     derivative of G with respect to orbital rotations
f, g                  second and third density derivatives of the xc energy
                      density; g enters R as 8 int g p^2 phi_a phi_i,
                      p being the transition density built from P.
Closed shell, real orbitals, hybrid LDA0, quadrature points fixed in space.
All quantities are in atomic units unless a label says otherwise.
"""
import numpy as np
from scipy.linalg import eigh, expm
from scipy.constants import physical_constants
from pyscf import gto, dft, tdscf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
CX = 0.25
SEMILOCAL = "0.75*LDA_X + LDA_C_PW_MOD"
SYMBOLS = ["O", "H", "H"]
BOND1, BOND2, ANGLE = 1.8, 2.0, 105.0
STEP = 5e-4
STENCIL = [(-2, 1 / 12), (-1, -8 / 12), (1, 8 / 12), (2, -1 / 12)]


def make_molecule(xyz):
    atoms = [(s, tuple(r)) for s, r in zip(SYMBOLS, xyz)]
    return gto.M(atom=atoms, unit="Bohr", basis="6-31g", verbose=0)


def xc_derivative(rho, order):
    """order-th derivative of the semilocal xc energy density."""
    out = dft.libxc.eval_xc(SEMILOCAL, rho, spin=0, deriv=order)
    return np.asarray(out[order][0]).reshape(-1)


class Integrals:
    """AO integrals at one geometry on the fixed quadrature points."""

    def __init__(self, xyz, points, weights):
        mol = make_molecule(xyz)
        self.n = mol.nao
        self.S = mol.intor("int1e_ovlp")
        self.h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
        self.eri = mol.intor("int2e").reshape([self.n] * 4)
        n2 = self.n ** 2
        self.eri_j = self.eri.reshape(n2, n2)
        self.eri_k = self.eri.transpose(0, 2, 1, 3).reshape(n2, n2)
        self.ao = mol.eval_gto("GTOval_sph", points)
        self.w = weights

    def J(self, N):
        return (self.eri_j @ N.ravel()).reshape(self.n, self.n)

    def K(self, N):
        return (self.eri_k @ N.ravel()).reshape(self.n, self.n)

    def on_grid(self, N):
        return np.einsum("gp,gp->g", self.ao @ N, self.ao)

    def potential(self, v):
        return self.ao.T @ (self.ao * (self.w * v)[:, None])

    def fock(self, D):
        v = xc_derivative(self.on_grid(D), 1)
        return self.h + self.J(D) - 0.5 * CX * self.K(D) + self.potential(v)


def scf(ints, D):
    """Self-consistent field with normalized DIIS extrapolation."""
    focks, errors = [], []
    for _ in range(80):
        F = ints.fock(D)
        err = F @ D @ ints.S
        err = err - err.T
        if np.abs(err).max() < 1e-10:
            eps, C = eigh(F, ints.S)
            return eps, C, 2 * C[:, :NOCC] @ C[:, :NOCC].T
        focks, errors = (focks + [F])[-7:], (errors + [err.ravel()])[-7:]
        norms = np.array([np.linalg.norm(e) for e in errors])
        unit = np.array(errors) / norms[:, None]
        c = np.linalg.lstsq(unit @ unit.T, 1 / norms, rcond=1e-12)[0] / norms
        c /= c.sum()
        C = eigh(sum(x * y for x, y in zip(c, focks)), ints.S)[1]
        D = 2 * C[:, :NOCC] @ C[:, :NOCC].T
    raise AssertionError("SCF did not converge")


def response_matrices(ints, eps, C, D):
    """Dense singlet A+B and A-B in canonical orbitals."""
    Co, Cv = C[:, :NOCC], C[:, NOCC:]
    ovov = np.einsum("pqrs,pi,qa,rj,sb->iajb", ints.eri, Co, Cv, Co, Cv,
                     optimize=True)
    oovv = np.einsum("pqrs,pi,qj,ra,sb->iajb", ints.eri, Co, Co, Cv, Cv,
                     optimize=True)
    swap = ovov.transpose(0, 3, 2, 1)
    dim = NOCC * Cv.shape[1]
    pairs = np.einsum("gi,ga->gia", ints.ao @ Co, ints.ao @ Cv)
    pairs = pairs.reshape(-1, dim)
    f = xc_derivative(ints.on_grid(D), 2)
    fmat = pairs.T @ (pairs * (ints.w * f)[:, None])
    gaps = np.diag((eps[None, NOCC:] - eps[:NOCC, None]).ravel())
    plus = gaps + 4 * fmat + (4 * ovov - CX * (oovv + swap)).reshape(dim, dim)
    minus = gaps - CX * (oovv - swap).reshape(dim, dim)
    return plus, minus


def excitations(plus, minus):
    """Excitation energies and the amplitudes P, M of the lowest one."""
    s, U = np.linalg.eigh(minus)
    assert s.min() > 0
    root = (U * np.sqrt(s)) @ U.T
    w2, W = np.linalg.eigh(root @ plus @ root)
    omega = np.sqrt(w2)
    P = root @ W[:, 0] / np.sqrt(omega[0])
    M = plus @ P / omega[0]
    return omega, P.reshape(NOCC, -1), M.reshape(NOCC, -1)


def difference_density(C, P, M):
    Co, Cv = C[:, :NOCC], C[:, NOCC:]
    return 0.5 * (Cv @ (P.T @ P + M.T @ M) @ Cv.T
                  - Co @ (P @ P.T + M @ M.T) @ Co.T)


def functional_G(ints, C, P, M, f_given=None):
    """Excitation functional for any orthonormal orbitals C.
    Returns G and the occupied-virtual Fock block."""
    Co, Cv = C[:, :NOCC], C[:, NOCC:]
    D = 2 * Co @ Co.T
    F = ints.fock(D)
    f = xc_derivative(ints.on_grid(D), 2) if f_given is None else f_given
    N, L = Co @ P @ Cv.T, Co @ M @ Cv.T
    value = np.sum(F * difference_density(C, P, M))
    value += 0.5 * np.sum(N * (4 * ints.J(N) - CX * ints.K(N + N.T)))
    value += 2 * np.sum(ints.w * f * ints.on_grid(N) ** 2)
    value -= 0.5 * CX * np.sum(L * ints.K(L - L.T))
    return value, Co.T @ F @ Cv


def inverse_root(S):
    s, U = np.linalg.eigh(S)
    return (U / np.sqrt(s)) @ U.T


def transported_frame(S, C):
    """Orthonormalize occupied orbitals, then project out and orthonormalize."""
    Co, Cv = C[:, :NOCC], C[:, NOCC:]
    Co = Co @ inverse_root(Co.T @ S @ Co)
    Cv = Cv - Co @ (Co.T @ S @ Cv)
    return np.hstack([Co, Cv @ inverse_root(Cv.T @ S @ Cv)])


def conjugate_gradient(matrix, rhs, tol=1e-8):
    """Diagonally preconditioned solver; also counts matrix products."""
    diag = np.diag(matrix)
    x, r = np.zeros_like(rhs), rhs.copy()
    y = r / diag
    d, ry, count = y.copy(), r @ y, 0
    while np.linalg.norm(r) > tol * np.linalg.norm(rhs):
        Ad = matrix @ d
        count += 1
        assert count < 500
        alpha = ry / (d @ Ad)
        x += alpha * d
        r -= alpha * Ad
        y = r / diag
        ry, old = r @ y, ry
        d = y + ry / old * d
    return x, count


# ---- derivatives of the functional, checked on plain densities
trial = np.array([0.01, 0.1, 1.0, 10.0])
for order in (2, 3):
    fd = (xc_derivative(trial * 1.001, order - 1)
          - xc_derivative(trial * 0.999, order - 1)) / (0.002 * trial)
    assert np.allclose(fd, xc_derivative(trial, order), rtol=1e-4)

# ---- reference state, with an independent TDDFT calculation
theta = np.radians(ANGLE)
XYZ = np.array([[0, 0, 0], [BOND1, 0, 0],
                [BOND2 * np.cos(theta), BOND2 * np.sin(theta), 0]], float)
mol0 = make_molecule(XYZ)
NOCC = mol0.nelectron // 2
mf = dft.RKS(mol0)
mf.xc = "0.25*HF + " + SEMILOCAL
mf.grids.level = 2
mf.conv_tol = 1e-10
mf.kernel()
td = tdscf.TDDFT(mf)
td.nstates = 3
td.kernel()
omega_library = float(np.min(td.e))

points, weights = mf.grids.coords, mf.grids.weights
ao_all = mol0.eval_gto("GTOval_sph", points)
D_start = np.asarray(mf.make_rdm1())
rho_all = np.einsum("gp,gp->g", ao_all @ D_start, ao_all)
keep = (weights != 0) & (rho_all > 1e-10)
points, weights = points[keep], weights[keep]

ref = Integrals(XYZ, points, weights)
eps, C0, D0 = scf(ref, D_start)
Co, Cv = C0[:, :NOCC], C0[:, NOCC:]
ApB, AmB = response_matrices(ref, eps, C0, D0)
omegas, P, M = excitations(ApB, AmB)
omega = omegas[0]
assert abs(omega - omega_library) < 1e-5
assert omegas[1] - omega > 0.01
assert abs(functional_G(ref, C0, P, M)[0] - omega) < 1e-8
lowest_ApB = np.linalg.eigvalsh(ApB)[0]
assert lowest_ApB > 0

# ---- right-hand side R from the derived formula
rho0 = ref.on_grid(D0)
f0, g0 = xc_derivative(rho0, 2), xc_derivative(rho0, 3)


def kernel_plus(N):
    return (4 * ref.J(N) - CX * ref.K(N + N.T)
            + 4 * ref.potential(f0 * ref.on_grid(N)))


N0, L0 = Co @ P @ Cv.T, Co @ M @ Cv.T
p0 = ref.on_grid(N0)
HP = C0.T @ kernel_plus(N0) @ C0
HM = C0.T @ (-CX * ref.K(L0 - L0.T)) @ C0
o, v = slice(0, NOCC), slice(NOCC, None)
R_density = Co.T @ kernel_plus(difference_density(C0, P, M)) @ Cv
R_rotation = (P @ HP[v, v].T - HP[o, o].T @ P
              + M @ HM[v, v].T - HM[o, o].T @ M)
R_g = 8 * Co.T @ ref.potential(g0 * p0 ** 2) @ Cv
R = R_density + R_rotation + R_g

# ---- test R and A+B by finite orbital rotations
rng = np.random.default_rng(3)
err_R, err_ApB = 0.0, 0.0
for _ in range(4):
    d = rng.normal(size=P.shape)
    d /= np.linalg.norm(d)
    kappa = np.zeros((ref.n, ref.n))
    kappa[v, o], kappa[o, v] = d.T, -d
    dG, dF = 0.0, 0.0
    for s, c in STENCIL:
        val, block = functional_G(ref, C0 @ expm(s * 1e-3 * kappa), P, M)
        dG = dG + c * val / 1e-3
        dF = dF + c * block / 1e-3
    err_R = max(err_R, abs(dG - np.sum(R * d)))
    err_ApB = max(err_ApB, np.abs(dF.ravel() - ApB @ d.ravel()).max())
assert err_R < 1e-6 and err_ApB < 1e-6

# ---- one Z-vector solve
Z = np.linalg.solve(ApB, -R.ravel())
Z_without_g = np.linalg.solve(ApB, -(R - R_g).ravel())
Z_only_g = Z - Z_without_g
Z_iter, products_Z = conjugate_gradient(ApB, -R.ravel())
assert np.abs(Z_iter - Z).max() < 1e-6


def measure(xyz):
    """Quantities at a displaced geometry: first in the transported frame,
    then after full reconvergence of orbitals and excitation."""
    ints = Integrals(xyz, points, weights)
    C = transported_frame(ints.S, C0)
    G, block = functional_G(ints, C, P, M)
    G_fixed_f = functional_G(ints, C, P, M, f0)[0]
    D_frame = 2 * C[:, :NOCC] @ C[:, :NOCC].T
    e, Cr, Dr = scf(ints, D_frame)
    om = excitations(*response_matrices(ints, e, Cr, Dr))[0][0]
    return [G, G_fixed_f, block, ints.fock(D0), ints.S, om,
            ints.on_grid(D_frame), ints.on_grid(Dr)]


rows, products_cp = [], 0
err_Q = err_swap = err_g = err_gframe = 0.0
for k in range(XYZ.size):
    shift = np.zeros(XYZ.size)
    shift[k] = STEP
    shift = shift.reshape(XYZ.shape)
    samples = [(c / STEP, measure(XYZ + s * shift)) for s, c in STENCIL]
    (dG, dG_fixed_f, dBlock, dF, dS, dOmega, dRho_frame, dRho) = [
        sum(c * m[j] for c, m in samples) for j in range(8)]
    S_oo = Co.T @ dS @ Co
    Q = (Co.T @ dF @ Cv - eps[:NOCC, None] * (Co.T @ dS @ Cv)
         + Co.T @ kernel_plus(-2 * Co @ S_oo @ Co.T) @ Cv / 4)
    err_Q = max(err_Q, np.abs(Q - dBlock).max())
    kappa_xi, count = conjugate_gradient(ApB, -Q.ravel())
    products_cp += count
    response = Z @ Q.ravel()
    err_swap = max(err_swap, abs(response - R.ravel() @ kappa_xi))
    g_frame = 2 * np.sum(weights * g0 * p0 ** 2 * dRho_frame)
    g_full = 2 * np.sum(weights * g0 * p0 ** 2 * dRho)
    g_in_Z = Z_only_g @ Q.ravel()
    err_gframe = max(err_gframe, abs(dG - dG_fixed_f - g_frame))
    err_g = max(err_g, abs(g_full - g_frame - g_in_Z))
    rows.append([dG, response, dG + response, dOmega, g_frame, g_in_Z])
rows = np.array(rows)
err_total = np.abs(rows[:, 2] - rows[:, 3]).max()
err_no_g = np.abs(rows[:, 2] - rows[:, 5] - rows[:, 3]).max()
assert err_Q < 2e-6
assert err_swap < 1e-6
assert err_gframe < 2e-6 and err_g < 2e-6
assert err_total < 2e-6
assert err_no_g > 100 * err_total
assert products_cp > products_Z
force_sum = np.abs(rows[:, 2].reshape(-1, 3).sum(axis=0)).max()

print(f"O-H bond lengths: {BOND1:.1f} and {BOND2:.1f} bohr")
print(f"H-O-H angle: {ANGLE:.0f} degrees")
print(f"basis functions: {ref.n}, occupied: {NOCC}, virtual: {ref.n - NOCC}")
print(f"occupied-virtual pairs (dimension of A+B): {ApB.shape[0]}")
print(f"quadrature points: {len(weights)}")
print(f"exact-exchange fraction: {CX:.2f}")
print(f"Omega, lowest singlet: {omega:.6f} hartree")
print(f"Omega, lowest singlet: {omega * HARTREE_EV:.3f} eV")
print(f"Omega, independent TDDFT solver: {omega_library:.6f} hartree")
print(f"second singlet: {omegas[1]:.6f} hartree")
print(f"lowest eigenvalue of A+B: {lowest_ApB:.6f} hartree")
print(f"norm of R, difference-density part: "
      f"{np.linalg.norm(R_density):.5f} hartree")
print(f"norm of R, orbital-rotation part: "
      f"{np.linalg.norm(R_rotation):.5f} hartree")
print(f"norm of R, g_xc part: {np.linalg.norm(R_g):.5f} hartree")
print(f"norm of R, total: {np.linalg.norm(R):.5f} hartree")
print(f"norm of Z: {np.linalg.norm(Z):.5f} (dimensionless)")
print("Gradient of Omega in hartree/bohr:")
print("coord   explicit   Z.Q        sum        finite difference")
names = [f"{s}{n + 1} {x}" for n, s in enumerate(SYMBOLS) for x in "xyz"]
for name, row in zip(names, np.round(rows, 6) + 0.0):
    print(f"{name}  " + "  ".join(f"{x:9.6f}" for x in row[:4]))
print("g_xc contributions in hartree/bohr:")
print("coord   in explicit term   in Z.Q")
for name, row in zip(names, np.round(rows, 6) + 0.0):
    print(f"{name}  {row[4]:9.6f}  {row[5]:9.6f}")
print(f"largest gradient error, full formula: {err_total:.1e} hartree/bohr")
print(f"largest gradient error, g_xc dropped from R: "
      f"{err_no_g:.6f} hartree/bohr")
print(f"largest |R.kappa - Z.Q|: {err_swap:.1e} hartree/bohr")
print(f"largest error of R along a rotation: {err_R:.1e} hartree")
print(f"largest error of A+B along a rotation: {err_ApB:.1e} hartree")
print(f"largest error of Q: {err_Q:.1e} hartree/bohr")
print(f"largest error of g_xc accounting: {err_g:.1e} hartree/bohr")
print(f"largest sum of gradient over atoms: {force_sum:.1e} hartree/bohr")
print(f"A+B products, one Z solve: {products_Z}")
print(f"A+B products, {XYZ.size} coupled-perturbed solves: {products_cp}")
print("success")
```

Printed output:

```
O-H bond lengths: 1.8 and 2.0 bohr
H-O-H angle: 105 degrees
basis functions: 13, occupied: 5, virtual: 8
occupied-virtual pairs (dimension of A+B): 40
quadrature points: 19782
exact-exchange fraction: 0.25
Omega, lowest singlet: 0.274569 hartree
Omega, lowest singlet: 7.471 eV
Omega, independent TDDFT solver: 0.274568 hartree
second singlet: 0.355948 hartree
lowest eigenvalue of A+B: 0.291038 hartree
norm of R, difference-density part: 1.00386 hartree
norm of R, orbital-rotation part: 0.06280 hartree
norm of R, g_xc part: 0.00452 hartree
norm of R, total: 0.99845 hartree
norm of Z: 0.45878 (dimensionless)
Gradient of Omega in hartree/bohr:
coord   explicit   Z.Q        sum        finite difference
O1 x   0.052764  -0.037614   0.015149   0.015149
O1 y   0.180694  -0.033521   0.147173   0.147173
O1 z   0.000000   0.000000   0.000000   0.000000
H2 x  -0.097181   0.038452  -0.058729  -0.058729
H2 y  -0.000843   0.004297   0.003453   0.003453
H2 z   0.000000   0.000000   0.000000   0.000000
H3 x   0.044416  -0.000838   0.043578   0.043578
H3 y  -0.179852   0.029224  -0.150627  -0.150627
H3 z   0.000000   0.000000   0.000000   0.000000
g_xc contributions in hartree/bohr:
coord   in explicit term   in Z.Q
O1 x   0.001948  -0.000205
O1 y   0.005792  -0.000272
O1 z   0.000000   0.000000
H2 x   0.000048   0.000256
H2 y   0.000001   0.000023
H2 z   0.000000   0.000000
H3 x  -0.000035  -0.000051
H3 y   0.000104   0.000249
H3 z   0.000000   0.000000
largest gradient error, full formula: 3.4e-08 hartree/bohr
largest gradient error, g_xc dropped from R: 0.000272 hartree/bohr
largest |R.kappa - Z.Q|: 7.6e-11 hartree/bohr
largest error of R along a rotation: 2.9e-12 hartree
largest error of A+B along a rotation: 5.4e-12 hartree
largest error of Q: 1.0e-11 hartree/bohr
largest error of g_xc accounting: 1.0e-11 hartree/bohr
largest sum of gradient over atoms: 1.8e-06 hartree/bohr
A+B products, one Z solve: 9
A+B products, 9 coupled-perturbed solves: 73
success
```
